**Electron levels in a depleted GaAs n-i-p-i superlattice**

The program examines the spacing ħω = ħ[e²N/(εm)]^½, where N is the donor density, ε the static permittivity and m the electron mass. It builds the periodic potential from the layer charges and diagonalizes the Hamiltonian in plane waves. It asserts that the first three spacings agree with the formula within 0.5%, that the square-root density law holds for the bare dopant potential of a second structure, and that a 10 nm donor layer gives a clearly smaller spacing. Further assertions cover the band modulation, the positive effective gap, the diffused profile, weak nonparabolicity and the integrals for random dopants and phonon emission. For 10¹⁸ donors per cm³ in 40 nm layers, the output gives a spacing of 39.94 meV and an effective gap of 0.606 eV. Smearing the layer edges by 10 nm lowers the spacing to 38.58 meV. Random dopant positions give an estimated local rms variation of about 9 meV for an electron at a point in the plane, and about 3 meV for one spread over 10 nm.

## Numerical verification

```python
# Result under test: in a fully depleted n-i-p-i superlattice the electron levels in
# a donor layer are (n+1/2)*hw, with hw = hbar*sqrt(e^2 N/(eps m)), near 40 meV for
# GaAs with N = 1e18 donors per cm3, provided that the states fit in the layer.
# Units inside: eV, nm. N: dopant density, m: mass / electron mass, eps: permittivity,
# dn, di, dp: thickness of donor, undoped and acceptor layers, U: electron energy.
import numpy as np
from scipy import constants as c
from scipy.integrate import quad
from scipy.linalg import eigh_tridiagonal
from scipy.special import erfcx
from scipy.stats import norm

HB = c.hbar**2 / (2 * c.m_e * c.e) * 1e18      # hbar^2/(2 m_e), eV nm^2
K0 = c.e / c.epsilon_0 * 1e9                   # e^2/eps0, eV nm
m, mh, eps_s, eps_inf = 0.067, 0.5, 12.9, 10.9  # rough typical GaAs values
gap, h_lo, temp = 1.42, 0.036, 300.0           # eV, eV, K (rough typical values)
K = K0 / eps_s
N = 1e18 * 1e-21                               # nm^-3
dn, di, dp = 40.0, 10.0, 40.0


def u_fourier(G, dn, di, dp, nd, na, smear):
    """Fourier component of U from the layer charges, for nonzero G."""
    d = dn + dp + 2 * di
    rho = 2 / (G * d) * (nd * np.sin(G * dn / 2)
                         - na * np.cos(G * d / 2) * np.sin(G * dp / 2))
    return -K * rho * np.exp(-(G * smear)**2 / 2) / G**2


def u_real(z, dn, di, dp, nd, na, smear=0.0):
    d = dn + dp + 2 * di
    G = 2 * np.pi / d * np.arange(1, 20001)
    return 2 * np.sum(u_fourier(G, dn, di, dp, nd, na, smear) * np.cos(G * z))


def levels(dn, di, dp, nd, na, mass, smear=0.0, bloch=0.0, count=10):
    """Plane-wave levels of the periodic potential, measured from U(0)."""
    g0 = 2 * np.pi / (dn + dp + 2 * di)
    j = np.arange(-60, 61)
    diff = j[:, None] - j[None, :]
    G = np.where(diff == 0, 1, diff) * g0
    H = np.where(diff == 0, 0.0, u_fourier(G, dn, di, dp, nd, na, smear))
    H = H + np.diag(HB / mass * (g0 * (j + bloch))**2)
    return np.linalg.eigvalsh(H)[:count] - u_real(0.0, dn, di, dp, nd, na, smear)


# ---- potential, ladder and depletion
hw = np.sqrt(K * N * 2 * HB / m)
length = np.sqrt(2 * HB / (m * hw))
depth = K * N * dn**2 / 8
modulation = K * (N * dn**2 / 8 + N * dn * di / 2 + N * dp**2 / 8)
u0 = u_real(0.0, dn, di, dp, N, N)
u10 = u_real(10.0, dn, di, dp, N, N) - u0
u_top = u_real(dn / 2 + di + dp / 2, dn, di, dp, N, N) - u0
assert abs(u10 - K * N * 10.0**2 / 2) < 1e-6
assert abs(u_top - modulation) < 1e-6
E = levels(dn, di, dp, N, N, m)
gaps = np.diff(E)
assert np.all(abs(gaps[:3] / hw - 1) < 0.005)
assert abs(E[0] / (hw / 2) - 1) < 0.005
assert abs(hw - 0.040) < 0.001
E_edge = levels(dn, di, dp, N, N, m, bloch=0.5)
miniband = np.max(abs(E_edge - E)[:4])
assert miniband < 1e-9

# square-root law with unequal layers
E4 = levels(30.0, 10.0, 40.0, 4 * N, 3 * N, m)
assert abs((E4[1] - E4[0]) / (2 * hw) - 1) < 0.005

# thin layers do not hold the states
thin = {}
for t in (10.0, 20.0):
    e = levels(t, di, t, N, N, m)
    thin[t] = e[1] - e[0]
assert thin[10.0] < thin[20.0] < gaps[0] + 1e-6
assert thin[10.0] < 0.96 * hw

Eh = levels(dp, di, dn, N, N, mh)
gap_eff = gap - u_top + E[0] + Eh[0]
assert gap_eff > 0
dn_max = -di + np.sqrt(di**2 + 4 * gap / (K * N))   # equal layers, modulation = gap
assert abs(u_real(dn_max + di, dn_max, di, dn_max, N, N)
           - u_real(0.0, dn_max, di, dn_max, N, N) - gap) < 1e-5
kT = c.k * temp / c.e
part_e = np.sum(np.exp(-(E - E[0]) / kT))
part_h = np.sum(np.exp(-(Eh - Eh[0]) / kT))
n_thermal = (kT * np.sqrt(m * mh * part_e * part_h) / (2 * np.pi * HB)
             * np.exp(-gap_eff / (2 * kT)))
field = K * N * dn / 2                              # eV/nm

# ---- dopant diffusion: Gaussian smearing of all layer edges
smear = 10.0
Es = levels(dn, di, dp, N, N, m, smear=smear)
a, b = dn / 2 / smear, (dn / 2 + di) / smear
centre = N * (1 - 2 * norm.sf(a) - 2 * norm.sf(b))
curvature = -2 * N * (a * norm.pdf(a) + b * norm.pdf(b)) / smear**2
hw_c = np.sqrt(K * centre * 2 * HB / m)
l_c = np.sqrt(2 * HB / (m * hw_c))
diffused = hw_c + K * curvature * l_c**4 / 8
assert abs(Es[1] - Es[0] - diffused) < 1e-4
Es5 = levels(dn, di, dp, N, N, m, smear=5.0)
diffusivity = (smear * 1e-7)**2 / 2 / 3600          # cm2/s for one hour

# ---- nonparabolic band, diagonalized in momentum space
alpha = (1 - m)**2 / gap


def momentum_spacing(al):
    k = np.linspace(-1.6, 1.6, 1601)
    h = k[1] - k[0]
    T = HB * k**2 / m
    band = 2 * T / (1 + np.sqrt(1 + 4 * al * T))
    stiff = K * N / 2 / h**2
    w = eigh_tridiagonal(band + 2 * stiff, -stiff * np.ones(len(k) - 1),
                         eigvals_only=True, select='i', select_range=(0, 1))
    return w[1] - w[0]


plain = momentum_spacing(0.0)
weak = momentum_spacing(alpha / 10) - plain
assert abs(weak / (-0.75 * alpha / 10 * hw**2) - 1) < 0.03
nonpar = momentum_spacing(alpha) - plain
nonpar_first = -0.75 * alpha * hw**2

# ---- random dopant positions: rms change of the first spacing
z = np.linspace(-30, 30, 601)
dz = z[1] - z[0]
dens0 = np.exp(-(z / length)**2) / (length * np.sqrt(np.pi))
ddens = (2 * (z / length)**2 - 1) * dens0
zp = np.concatenate([np.arange(0.25, dn / 2, 0.5),
                     np.arange(dn / 2 + di + 0.25, dn / 2 + di + dp, 0.5)])
dist = abs(z[None, :] - zp[:, None])


def random_rms(spread):
    lnq = np.linspace(np.log(1e-3), np.log(4.0), 160)
    val = [np.sum((np.exp(-q * dist) @ ddens * dz)**2) * np.exp(-(q * spread)**2)
           for q in np.exp(lnq)]
    return np.sqrt(N * (K / 2)**2 * 2 * 0.5 * np.trapezoid(val, lnq) / (2 * np.pi)) \
        if hasattr(np, 'trapezoid') else \
        np.sqrt(N * (K / 2)**2 * 2 * 0.5 * np.trapz(val, lnq) / (2 * np.pi))


rms_point, rms_spread = random_rms(0.0), random_rms(10.0)
lnr = np.linspace(np.log(0.1), np.log(300.0), 160)
vals = np.array([2 * np.pi * r**2 * np.sum(
    (K / (4 * np.pi) * (1 / np.sqrt(r**2 + dist**2)) @ ddens * dz)**2)
    for r in np.exp(lnr)])
rms_real = np.sqrt(N * np.sum((vals[1:] + vals[:-1]) / 2) * (lnr[1] - lnr[0]))
assert abs(rms_point / rms_real - 1) < 0.02   # grid error of both integrals

# ---- optical phonon emission from the first excited level to the lowest
excess = hw - h_lo


def overlap(Q):
    s = length**2 / 2
    return length**2 / (4 * np.pi) * (np.sqrt(np.pi / s)
                                      - np.pi * Q * erfcx(Q * np.sqrt(s)))


def coupling(en):
    Q = np.sqrt(m * en / HB)
    return (m / (4 * np.pi * HB) * K0 * h_lo / 2
            * (1 / eps_inf - 1 / eps_s) * overlap(Q))


psi01 = np.sqrt(2) * z / length * dens0
Q_test = np.sqrt(m * excess / HB)
direct = quad(lambda q: (np.sum(psi01 * np.sin(q * z)) * dz)**2
              / (Q_test**2 + q**2) / np.pi, 0, 2.0, limit=200)[0]
assert abs(direct / overlap(Q_test) - 1) < 1e-4
width_lo = 2 * np.pi * coupling(excess)
near = quad(coupling, 0, 2 * excess, weight='cauchy', wvar=excess)[0]
step = excess / 4000
en = (np.arange(8000) + 0.5) * step
near_sum = np.sum(coupling(en) / (en - excess)) * step
assert abs(near - near_sum) < 0.01 * coupling(excess)
far = (quad(lambda x: coupling(x) / (x - excess), 2 * excess, 1.0, limit=200)[0]
       + quad(lambda x: coupling(x) / (x - excess), 1.0, np.inf, limit=200)[0])
shift_lo = -(near + far)

print(f"electron mass {m} m_e, heavy-hole mass {mh} m_e")
print(f"permittivity: static {eps_s}, high-frequency {eps_inf} (relative)")
print(f"donor and acceptor density {N*1e21:.1e} cm^-3")
print(f"layers: donor {dn:.0f}, undoped {di:.0f}, acceptor {dp:.0f} nm")
print(f"gap {gap} eV, optical phonon {h_lo*1e3:.0f} meV, temperature {temp:.0f} K")
print(f"potential curvature e^2 N/eps = {K*N*1e3:.4f} meV/nm^2")
print(f"hbar^2/m = {2*HB/m:.4f} eV nm^2")
print(f"level spacing from formula: {hw*1e3:.2f} meV")
print(f"oscillator length: {length:.3f} nm")
print(f"turning points n=0,1: {length:.2f}, {length*np.sqrt(3):.2f} nm")
print(f"parabola depth at donor-layer edge: {depth*1e3:.1f} meV")
print(f"total band modulation: {modulation*1e3:.1f} meV")
print("computed levels n=0..3 (meV):", np.round(E[:4] * 1e3, 2))
print("computed first 8 spacings (meV):", np.round(gaps[:8] * 1e3, 2))
print(f"first spacing, donor layer 10 nm: {thin[10.0]*1e3:.2f} meV")
print(f"first spacing, donor layer 20 nm: {thin[20.0]*1e3:.2f} meV")
print(f"first spacing at 4e18 cm^-3, 30 nm: {(E4[1]-E4[0])*1e3:.2f} meV")
print(f"lowest hole level: {Eh[0]*1e3:.2f} meV")
print(f"effective gap: {gap_eff:.3f} eV")
print(f"layer thickness where modulation equals gap: {dn_max:.1f} nm")
print(f"thermal electrons per layer: {n_thermal*1e14:.1e} cm^-2")
print(f"donors per layer: {N*dn*1e14:.1e} cm^-2")
print(f"peak field: {field*10:.3f} MV/cm")
print(f"miniband width of lowest 4 levels below 1 neV: {miniband < 1e-9}")
print(f"first spacing after 5 nm smearing: {(Es5[1]-Es5[0])*1e3:.2f} meV")
print(f"first spacing after 10 nm smearing: {(Es[1]-Es[0])*1e3:.2f} meV")
print(f"  first-order formula: {diffused*1e3:.2f} meV")
print(f"  net central density: {centre/N:.4f} of N")
print(f"  spacing from central density alone: {hw_c*1e3:.2f} meV")
print(f"  diffusivity for 10 nm in one hour: {diffusivity:.2e} cm2/s")
print(f"nonparabolicity parameter: {alpha:.3f} 1/eV")
print(f"nonparabolic change of spacing: {nonpar*1e3:.2f} meV")
print(f"  first-order formula: {nonpar_first*1e3:.2f} meV")
print(f"random dopants, rms spacing change, point: {rms_point*1e3:.2f} meV")
print(f"  electron spread 10 nm in plane: {rms_spread*1e3:.2f} meV")
print(f"phonon emission width of level 1 (cold): {width_lo*1e3:.2f} meV")
print(f"shift of level 1 from this channel: {shift_lo*1e3:.2f} meV")
print("all good")
```

Output:

```
electron mass 0.067 m_e, heavy-hole mass 0.5 m_e
permittivity: static 12.9, high-frequency 10.9 (relative)
donor and acceptor density 1.0e+18 cm^-3
layers: donor 40, undoped 10, acceptor 40 nm
gap 1.42 eV, optical phonon 36 meV, temperature 300 K
potential curvature e^2 N/eps = 1.4027 meV/nm^2
hbar^2/m = 1.1373 eV nm^2
level spacing from formula: 39.94 meV
oscillator length: 5.336 nm
turning points n=0,1: 5.34, 9.24 nm
parabola depth at donor-layer edge: 280.5 meV
total band modulation: 841.6 meV
computed levels n=0..3 (meV): [ 19.97  59.91  99.85 139.8 ]
computed first 8 spacings (meV): [39.94 39.94 39.94 39.94 39.93 39.89 39.78 39.51]
first spacing, donor layer 10 nm: 35.10 meV
first spacing, donor layer 20 nm: 39.77 meV
first spacing at 4e18 cm^-3, 30 nm: 79.88 meV
lowest hole level: 7.31 meV
effective gap: 0.606 eV
layer thickness where modulation equals gap: 54.4 nm
thermal electrons per layer: 2.8e+07 cm^-2
donors per layer: 4.0e+12 cm^-2
peak field: 0.281 MV/cm
miniband width of lowest 4 levels below 1 neV: True
first spacing after 5 nm smearing: 39.91 meV
first spacing after 10 nm smearing: 38.58 meV
  first-order formula: 38.60 meV
  net central density: 0.9518 of N
  spacing from central density alone: 38.97 meV
  diffusivity for 10 nm in one hour: 1.39e-16 cm2/s
nonparabolicity parameter: 0.613 1/eV
nonparabolic change of spacing: -0.70 meV
  first-order formula: -0.73 meV
random dopants, rms spacing change, point: 9.07 meV
  electron spread 10 nm in plane: 3.32 meV
phonon emission width of level 1 (cold): 2.59 meV
shift of level 1 from this channel: -0.59 meV
all good
```
